# Fitting Schottky-Mott barrier tables by singular value decomposition: a program that tests the result

```python
"""Schottky-Mott table fit by singular value decomposition (SVD).

Result under test: least squares for B[m,s] = phi[m] - chi[s] on a complete
M x N table fixes all parameters up to ONE common shift of phi and chi.
B: n-type barrier, phi: metal work function, chi: electron affinity (eV).
An incomplete table has one free shift per connected component of the graph
whose nodes are materials and whose edges are measured pairs.
Material values are rough; the barrier table is synthetic, not measured.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.csgraph import connected_components


def design_matrix(measured):
    """One row per measured pair: +1 for its metal, -1 for its semiconductor."""
    n_met, n_sem = measured.shape
    pairs = np.argwhere(measured)
    matrix = np.zeros((len(pairs), n_met + n_sem))
    for row, (m, s) in enumerate(pairs):
        matrix[row, m] = 1.0
        matrix[row, n_met + s] = -1.0
    return matrix


def svd_fit(matrix, data):
    """Minimum-norm least squares; zero singular values are discarded."""
    u, sing, vt = np.linalg.svd(matrix, full_matrices=False)
    keep = sing > 1e-10 * sing[0]
    return vt[keep].T @ ((u[:, keep] / sing[keep]).T @ data)


def row_text(values, digits=3):
    return "  ".join(f"{v:.{digits}f}" for v in values)


# ---------- rank against graph components, all nonempty 3 x 3 patterns -----
for bits in itertools.product([False, True], repeat=9):
    pattern = np.array(bits).reshape(3, 3)
    if not pattern.any():
        continue
    adjacency = np.zeros((6, 6))
    adjacency[:3, 3:] = pattern
    components = connected_components(adjacency, directed=False)[0]
    assert np.linalg.matrix_rank(design_matrix(pattern)) == 6 - components

# ---------- singular values of complete tables -----------------------------
for M, N in [(2, 2), (2, 5), (4, 3), (6, 4)]:
    found = np.linalg.svd(design_matrix(np.ones((M, N), bool)),
                          compute_uv=False)
    expected = np.sqrt([0, M + N] + [N] * (M - 1) + [M] * (N - 1))
    assert np.allclose(np.sort(found), np.sort(expected), atol=1e-10)

# ---------- worked table ---------------------------------------------------
metals = ["W", "Au", "Ni", "Pt"]
semis = ["4H-SiC", "GaN", "Ga2O3"]
phi_true = np.array([4.6, 5.1, 5.2, 5.6])
chi_true = np.array([3.6, 4.1, 4.0])
M, N = len(metals), len(semis)
scatter = 0.05
rng = np.random.default_rng(7)
ideal = phi_true[:, None] - chi_true[None, :]
table = np.round(ideal + rng.normal(0, scatter, (M, N)), 2)
A = design_matrix(np.ones((M, N), bool))
singular = np.linalg.svd(A, compute_uv=False)
null_vector = np.linalg.svd(A)[2][-1]
assert np.allclose(null_vector, null_vector[0], atol=1e-10)

# noise-free data: fitted minus true parameters must be one constant
difference = svd_fit(A, ideal.ravel()) - np.concatenate([phi_true, chi_true])
assert np.ptp(difference) < 1e-10 and abs(difference[0]) > 0.1

fit = svd_fit(A, table.ravel())
phi_fit, chi_fit = fit[:M], fit[M:]
grand = table.mean()
assert np.allclose(phi_fit, table.mean(axis=1) - M * grand / (M + N))
assert np.allclose(chi_fit, -table.mean(axis=0) + N * grand / (M + N))
residual = table - (phi_fit[:, None] - chi_fit[None, :])
dof = (M - 1) * (N - 1)
scatter_est = np.sqrt((residual**2).sum() / dof)
anchor = metals.index("Au")
shift = phi_true[anchor] - phi_fit[anchor]
phi_abs, chi_abs = phi_fit + shift, chi_fit + shift

# offsets common to a row or a column leave the residuals unchanged
offset_table = table + np.array([0.1, -0.2, 0.3, 0.0])[:, None] \
    + np.array([0.06, -0.1, 0.2])[None, :]
offset_fit = svd_fit(A, offset_table.ravel())
offset_residual = offset_table.ravel() - A @ offset_fit
assert np.allclose(offset_residual, residual.ravel())

# ---------- error formulas by Monte Carlo ----------------------------------
draws = 40000
noise = rng.normal(0, scatter, (M * N, draws))
noise_fit = svd_fit(A, noise)
var_phi_diff = 2 * scatter**2 / N
var_barrier = scatter**2 * (M + N - 1) / (M * N)
mc_phi_diff = np.var(noise_fit[0] - noise_fit[anchor])
mc_barrier = np.var(noise_fit[anchor] - noise_fit[M])
mc_rss = ((noise - A @ noise_fit)**2).sum(axis=0).mean()
# 4 percent is over five standard errors of a variance from 40000 draws
assert abs(mc_phi_diff / var_phi_diff - 1) < 0.04
assert abs(mc_barrier / var_barrier - 1) < 0.04
assert abs(mc_rss / (dof * scatter**2) - 1) < 0.04

# ---------- pinning by interface states ------------------------------------
q, eps0, hbar = const.e, const.epsilon_0, const.hbar
gap = 0.5e-9                                  # interface gap, m
states_cm = np.array([1e12, 2e12, 3e12])      # per cm2 per eV, chosen
states = states_cm * 1e4
neutral = 1.0                                 # barrier at neutrality, eV
slope = 1 / (1 + q * states * gap / eps0)
pinned = slope * ideal + (1 - slope) * neutral


def charge_balance(barrier, bare, density):
    """Bare barrier minus the dipole drop of emptied states, less barrier."""
    emptied = quad(lambda energy: density, neutral, barrier)[0]
    return bare - q * emptied / eps0 * gap - barrier


for m in range(M):
    for s in range(N):
        solved = brentq(charge_balance, -3, 5, args=(ideal[m, s], states[s]))
        assert abs(solved - pinned[m, s]) < 1e-8

pinned_fit = svd_fit(A, pinned.ravel())
pinned_residual = (pinned.ravel() - A @ pinned_fit).reshape(M, N)
true_span = np.ptp(phi_true)
pinned_span = np.ptp(pinned_fit[:M])
assert abs(pinned_span / true_span - slope.mean()) < 1e-10
assert np.allclose(pinned_residual, np.outer(phi_true - phi_true.mean(),
                                             slope - slope.mean()))
equal_pinned = 0.5 * ideal + 0.5 * neutral
equal_fit = svd_fit(A, equal_pinned.ravel())
equal_residual = np.abs(equal_pinned.ravel() - A @ equal_fit).max()
equal_ratio = np.ptp(equal_fit[:M]) / true_span
assert equal_residual < 1e-10 and abs(equal_ratio - 0.5) < 1e-10

# ---------- sizes of neglected effects -------------------------------------
temperature, doping_cm, eps_r, mass_ratio = 300.0, 1e16, 10.0, 0.3
kT = const.k * temperature / q
eps, mass, doping = eps_r * eps0, mass_ratio * const.m_e, doping_cm * 1e6
band_density = 2 * (mass * const.k * temperature
                    / (2 * np.pi * hbar**2))**1.5
fermi_depth = kT * np.log(band_density / doping)


def surface_field(barrier):
    return np.sqrt(2 * q * doping * (barrier - fermi_depth) / eps)


def image_lowering(field):
    return np.sqrt(q * field / (4 * np.pi * eps))


def tunnel_exponent(depth, bending, field):
    """WKB exponent at an energy 'depth' below the top of a parabolic band."""
    width = 2 * bending / field
    exit_point = width * (1 - np.sqrt(1 - depth / bending))

    def integrand(u):
        excess = bending * (1 - u * exit_point / width)**2 - bending + depth
        return np.sqrt(2 * mass * q * max(excess, 0.0)) / hbar * exit_point
    return 2 * quad(integrand, 0, 1)[0]


fields, lowerings, tunnel_depths = [], [], []
for barrier in (ideal.min(), ideal.max()):
    field = surface_field(barrier)
    bending = barrier - fermi_depth
    top = minimize_scalar(
        lambda x: field * x * 1e-9 + q / (16 * np.pi * eps * x * 1e-9),
        bounds=(0.1, 100), method="bounded", options={"xatol": 1e-7})
    assert abs(top.fun / image_lowering(field) - 1) < 1e-6
    depth = brentq(lambda d: tunnel_exponent(d, bending, field) - 1,
                   1e-5, 0.5 * bending)
    triangular = (3 * hbar * q * field
                  / (4 * np.sqrt(2 * mass * q) * q))**(2 / 3)
    # the triangular estimate omits band curvature, of relative size depth/bending
    assert abs(depth / triangular - 1) < depth / bending
    fields.append(field)
    lowerings.append(image_lowering(field))
    tunnel_depths.append(depth)

patch_spread = 0.07
patch_lowering = patch_spread**2 / (2 * kT)
average = quad(lambda z: np.exp(-z * z / 2 - z * patch_spread / kT)
               / np.sqrt(2 * np.pi), -14, 10, points=[-patch_spread / kT])[0]
assert abs(kT * np.log(average) - patch_lowering) < 1e-7
depletion_drop = eps_r * fields[1] * gap
hot_temperature, edge_rate = 450.0, 0.4e-3
hot_shift = edge_rate * (hot_temperature - temperature)

# ---------- output ---------------------------------------------------------
print("Metals:", ", ".join(metals), "| semiconductors:", ", ".join(semis))
print("Rough input work functions (eV):", row_text(phi_true, 1))
print("Rough input affinities (eV):", row_text(chi_true, 1))
print(f"Scatter put into table: {scatter:.3f} eV")
for name, values in zip(metals, table):
    print(f"Synthetic barriers, {name} (eV):", row_text(values, 2))
print("Row means (eV):", row_text(table.mean(axis=1), 4))
print("Column means (eV):", row_text(table.mean(axis=0), 4))
print(f"Grand mean: {grand:.4f} eV")
print("Nonzero singular values:", row_text(singular[:-1], 4))
print(f"Smallest singular value, computed: {singular[-1]:.1e}")
print(f"Parameters {M + N}, rank {np.linalg.matrix_rank(A)}")
split = np.zeros((M, N), bool)
split[:2, :1] = True
split[2:, 1:] = True
split_rank = np.linalg.matrix_rank(design_matrix(split))
print(f"W,Au on SiC; Ni,Pt on GaN,Ga2O3 only: rank {split_rank}")
print("Minimum-norm phi (eV):", row_text(phi_fit, 4))
print("Minimum-norm chi (eV):", row_text(chi_fit, 4))
print(f"Common shift from Au anchor: {shift:.4f} eV")
print("Anchored phi (eV):", row_text(phi_abs))
print("Anchored chi (eV):", row_text(chi_abs))
for name, values in zip(metals, residual):
    print(f"Residuals, {name} (eV):", row_text(values))
print(f"Degrees of freedom {dof}, estimated scatter {scatter_est:.4f} eV")
print(f"Std error, phi difference: {np.sqrt(var_phi_diff):.4f} eV, "
      f"Monte Carlo {np.sqrt(mc_phi_diff):.4f} eV")
print(f"Std error, anchored chi: {np.sqrt(var_barrier):.4f} eV, "
      f"Monte Carlo {np.sqrt(mc_barrier):.4f} eV")
print("Chosen state densities (1e12/cm2/eV):", row_text(states_cm / 1e12, 1))
print(f"Gap {gap * 1e9:.1f} nm, neutral barrier {neutral:.1f} eV")
print("Pinning slopes:", row_text(slope), f"mean {slope.mean():.3f}")
print(f"Work-function span: true {true_span:.3f} eV, "
      f"pinned fit {pinned_span:.3f} eV")
print(f"Largest pinned residual: {np.abs(pinned_residual).max():.4f} eV")
print(f"Largest barrier change by pinning: "
      f"{np.abs(pinned - ideal).max():.3f} eV")
print(f"Equal slopes 0.5: residual {equal_residual:.0e} eV, "
      f"span ratio {equal_ratio:.3f}")
print(f"T {temperature:.0f} K, kT {kT:.5f} eV, doping {doping_cm:.0e} cm^-3")
print(f"Relative permittivity {eps_r:.0f}, mass {mass_ratio:.1f} m_e")
print(f"Band density of states: {band_density / 1e6:.2e} cm^-3")
print(f"Doping / band density: {doping / band_density:.1e}")
print(f"Fermi level below band edge: {fermi_depth:.3f} eV")
print("Lowest and highest ideal barrier (eV):",
      row_text([ideal.min(), ideal.max()], 2))
print("Their zero-bias surface fields, depletion approximation (MV/cm):", row_text(np.array(fields) / 1e8, 4))
print("Their image-force lowering (eV):", row_text(lowerings, 4))
print("Their tunnelling depth without image force, exponent 1 (eV):", row_text(tunnel_depths, 4))
print(f"Patch spread {patch_spread:.2f} eV lowers barrier by "
      f"{patch_lowering:.4f} eV")
print(f"Depletion-charge drop in gap, highest: {depletion_drop:.4f} eV")
print(f"Richardson constant wrong by 2: {kT * np.log(2):.4f} eV")
print(f"Band-edge shift at {hot_temperature:.0f} K, "
      f"{edge_rate * 1e3:.1f} meV/K: {hot_shift:.3f} eV")
print("all good")
```

Running it gives:

```
Metals: W, Au, Ni, Pt | semiconductors: 4H-SiC, GaN, Ga2O3
Rough input work functions (eV): 4.6  5.1  5.2  5.6
Rough input affinities (eV): 3.6  4.1  4.0
Scatter put into table: 0.050 eV
Synthetic barriers, W (eV): 1.00  0.51  0.59
Synthetic barriers, Au (eV): 1.46  0.98  1.05
Synthetic barriers, Ni (eV): 1.60  1.17  1.18
Synthetic barriers, Pt (eV): 1.97  1.52  1.62
Row means (eV): 0.7000  1.1633  1.3167  1.7033
Column means (eV): 1.5075  1.0450  1.1100
Grand mean: 1.2208 eV
Nonzero singular values: 2.6458  2.0000  2.0000  1.7321  1.7321  1.7321
Smallest singular value, computed: 2.5e-16
Parameters 7, rank 6
W,Au on SiC; Ni,Pt on GaN,Ga2O3 only: rank 5
Minimum-norm phi (eV): 0.0024  0.4657  0.6190  1.0057
Minimum-norm chi (eV): -0.9843  -0.5218  -0.5868
Common shift from Au anchor: 4.6343 eV
Anchored phi (eV): 4.637  5.100  5.253  5.640
Anchored chi (eV): 3.650  4.112  4.048
Residuals, W (eV): 0.013  -0.014  0.001
Residuals, Au (eV): 0.010  -0.008  -0.002
Residuals, Ni (eV): -0.003  0.029  -0.026
Residuals, Pt (eV): -0.020  -0.008  0.027
Degrees of freedom 6, estimated scatter 0.0234 eV
Std error, phi difference: 0.0408 eV, Monte Carlo 0.0407 eV
Std error, anchored chi: 0.0354 eV, Monte Carlo 0.0355 eV
Chosen state densities (1e12/cm2/eV): 1.0  2.0  3.0
Gap 0.5 nm, neutral barrier 1.0 eV
Pinning slopes: 0.917  0.847  0.787 mean 0.850
Work-function span: true 1.000 eV, pinned fit 0.850 eV
Largest pinned residual: 0.0351 eV
Largest barrier change by pinning: 0.128 eV
Equal slopes 0.5: residual 3e-16 eV, span ratio 0.500
T 300 K, kT 0.02585 eV, doping 1e+16 cm^-3
Relative permittivity 10, mass 0.3 m_e
Band density of states: 4.12e+18 cm^-3
Doping / band density: 2.4e-03
Fermi level below band edge: 0.156 eV
Lowest and highest ideal barrier (eV): 0.50  2.00
Their zero-bias surface fields, depletion approximation (MV/cm): 0.0353  0.0817
Their image-force lowering (eV): 0.0225  0.0343
Their tunnelling depth without image force, exponent 1 (eV): 0.0096  0.0168
Patch spread 0.07 eV lowers barrier by 0.0948 eV
Depletion-charge drop in gap, highest: 0.0408 eV
Richardson constant wrong by 2: 0.0179 eV
Band-edge shift at 450 K, 0.4 meV/K: 0.060 eV
all good
```
